# Why photoelectron ratios measure areal atom density rather than film thickness: a numerical check

```python
"""Photoelectron film/substrate ratio R: what does it determine?
Result under test:
  R = y/(kappa*n_s*lam_s) * (exp(kappa*A/mu) - 1),  kappa = 1/(n*lam)
A = n*d areal density of film atoms, n number density, d thickness,
lam, lam_s inelastic mean free paths in film and substrate, n_s substrate
density, mu cosine of emission angle, y ratio of peak yields per atom.
At fixed R, y and n_s*lam_s:  dlnA/dln n = (1-p)*(1-(1-exp(-t))/t),  t = d/(lam*mu),
where lam varies locally as n**(-p). Lengths in nm; the loss-pole model for
lam is evaluated in atomic units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import expn

HARTREE = const.value("Hartree energy in eV")
BOHR = const.value("Bohr radius") * 1e9

# Example inputs; mean free paths and yield ratio are rough typical values
energy_ev, angle_deg, R_meas = 1380.0, 34.0, 0.80
lam_ref, lam_s, y_ref = 3.5, 3.0, 1.7
rho_ref, molar_mass, valence = 2.2, 60.08, 16
lattice_si = 0.5431
n_s = 8 / lattice_si**3
mu0 = np.cos(np.radians(angle_deg))
E = energy_ev / HARTREE


def number_density(rho):
    """SiO2 units (one Si each) per nm^3 from g/cm^3."""
    return rho * const.N_A / molar_mass * 1e-21


n_ref = number_density(rho_ref)


def ratio_closed(A, nlam, mu=mu0):
    return y_ref * nlam / (n_s * lam_s) * np.expm1(A / (nlam * mu))


def areal(nlam, R=R_meas, y=y_ref, ls=lam_s):
    return mu0 * nlam * np.log1p(R * n_s * ls / (y * nlam))


# ---- Mean free path from one loss pole --------------------------------
def pole(n, w0):
    wp2 = 4 * np.pi * valence * n * BOHR**3
    return wp2, np.sqrt(w0**2 + wp2)


def mfp(n, w0):
    wp2, w1 = pole(n, w0)
    return BOHR * 4 * E * w1 / (wp2 * np.log(4 * E / w1))


def mfp_integral(n, w0):
    """Momentum integral with the full kinematic limits."""
    wp2, w1 = pole(n, w0)
    k = np.sqrt(2 * E)
    root = np.sqrt(k**2 - 4 * w1)
    lo, hi = np.log((k - root) / 2), np.log((k + root) / 2)
    value = quad(lambda u: 1 / (w1 + np.exp(2 * u) / 2), lo, hi)[0]
    return BOHR * 2 * E / (wp2 * value)


w0 = brentq(lambda w: mfp(n_ref, w) - lam_ref, 0.01, 3.0)
wp2, w1 = pole(n_ref, w0)
p = 1 - wp2 / (2 * w1**2) * (1 + 1 / np.log(4 * E / w1))

damping = 0.01 * w1


def loss(w):
    eps = 1 + wp2 / (w0**2 - w**2 - 1j * damping * w)
    return (-1 / eps).imag


strength = quad(loss, 0, 2 * w1, points=[w1], limit=400)[0]
strength += quad(loss, 2 * w1, 100 * w1, limit=400)[0]
# finite damping shifts the area by a fraction of order damping/w1
assert abs(strength / (np.pi * wp2 / (2 * w1)) - 1) < 0.01
# closed form drops terms of relative order w1/E
assert abs(mfp_integral(n_ref, w0) / lam_ref - 1) < 0.02
step = 0.01
p_num = -np.log(mfp_integral(n_ref * (1 + step), w0)
                / mfp_integral(n_ref * (1 - step), w0))
p_num /= np.log((1 + step) / (1 - step))
assert abs(p_num - p) < 0.01

# ---- Invariance under any depth profile of a laterally uniform film ----
A_ref = areal(n_ref * lam_ref)
d_ref = A_ref / n_ref
t_ref = d_ref / (lam_ref * mu0)


def ratio_profile(shape, thickness, A, mu, fixed_length=None):
    """Real-space integration; loss per atom fixed unless a length is given."""
    z = np.linspace(0, thickness, 4001)
    n = shape(z / thickness)
    n = n * A / trapezoid(n, z)
    if fixed_length is None:
        attenuation = n / (n_ref * lam_ref)
    else:
        attenuation = np.full_like(z, 1 / fixed_length)
    depth = cumulative_trapezoid(attenuation, z, initial=0) / mu
    film = trapezoid(n * np.exp(-depth), z)
    bulk = quad(lambda x: n_s * np.exp(-x / (lam_s * mu)), 0, 80)[0]
    return y_ref * film / (bulk * np.exp(-depth[-1]))


def uniform(x):
    return np.ones_like(x)


shapes = [uniform, lambda x: 0.6 + 0.8 * x,
          lambda x: 1 - 0.9 * np.exp(-((x - 0.4) / 0.1)**2)]
for angle in (0.0, 34.0, 60.0):
    mu = np.cos(np.radians(angle))
    for shape, stretch in zip(shapes, (0.8, 1.0, 1.5)):
        got = ratio_profile(shape, stretch * d_ref, A_ref, mu)
        assert abs(got / ratio_closed(A_ref, n_ref * lam_ref, mu) - 1) < 1e-5

# Control: stretch by 1.25 at fixed A but keep lam fixed
def control(A):
    d = A / n_ref
    wide = ratio_profile(uniform, 1.25 * d, A, mu0, lam_ref)
    return wide / ratio_profile(uniform, d, A, mu0, lam_ref) - 1


change_fixed_lam = control(A_ref)
change_thin = control(A_ref / 20)
assert change_fixed_lam > 0.03 and abs(change_thin) < 0.01
n_wide = n_ref / 1.25
change_pole = ratio_profile(uniform, 1.25 * d_ref, A_ref, mu0,
                            mfp(n_wide, w0)) / R_meas - 1
assert 0 < change_pole < change_fixed_lam

# Thin limit and its first correction
t_small = 0.02
A_small = t_small * mu0 * n_ref * lam_ref
linear = y_ref * A_small / (n_s * lam_s * mu0)
thin = ratio_profile(uniform, A_small / n_ref, A_small, mu0)
assert abs(thin / linear - 1 - t_small / 2) < 1e-4


# ---- Sensitivity of A and d to assumed density ------------------------
def thickness_numeric(n, R):
    lam = mfp(n, w0)
    bulk = quad(lambda x: n_s * np.exp(-x / (lam_s * mu0)), 0, 80)[0]

    def mismatch(d):
        film = quad(lambda z: n * np.exp(-z / (lam * mu0)), 0, d)[0]
        return y_ref * film / (bulk * np.exp(-d / (lam * mu0))) - R
    return brentq(mismatch, 1e-5, 20.0, xtol=1e-12)


def sensitivity(t):
    return (1 - p) * (1 + np.expm1(-t) / t)


for R in (0.05, R_meas, 5.0):
    n_hi, n_lo = n_ref * (1 + step), n_ref * (1 - step)
    d_hi, d_lo = thickness_numeric(n_hi, R), thickness_numeric(n_lo, R)
    span = np.log(n_hi / n_lo)
    t = thickness_numeric(n_ref, R) / (lam_ref * mu0)
    assert abs(np.log(n_hi * d_hi / (n_lo * d_lo)) / span
               - sensitivity(t)) < 1e-3
    assert abs(np.log(d_hi / d_lo) / span - sensitivity(t) + 1) < 1e-3
s_ref = sensitivity(t_ref)

# ---- Elastic scattering: isotropic transport model --------------------
edges = np.linspace(0, 20, 1001)
mid = (edges[1:] + edges[:-1]) / 2


def escape(albedo):
    """Escape function into direction mu0 against total optical depth."""
    x = edges[None, :] - mid[:, None]
    G = np.sign(x) * (1 - expn(2, np.abs(x))) / 2
    kernel = G[:, 1:] - G[:, :-1]
    return np.linalg.solve(np.eye(mid.size) - albedo * kernel,
                           np.exp(-mid / mu0))


def areal_elastic(albedo):
    total = np.r_[0, np.cumsum(escape(albedo) * np.diff(edges))]
    x = R_meas * n_s * lam_s / (y_ref * n_ref * lam_ref)
    depth = np.interp(total[-1] * x / (1 + x), total, edges)
    return n_ref * lam_ref * (1 - albedo) * depth


albedo = 0.10
nodes, weights = np.polynomial.legendre.leggauss(48)
nodes, weights = (nodes + 1) / 2, weights / 2
H = np.ones_like(nodes)
for _ in range(200):
    I = (weights * nodes * H / (nodes[:, None] + nodes)).sum(axis=1)
    H = 1 / (np.sqrt(1 - albedo) + albedo / 2 * I)
H0 = 1 / (np.sqrt(1 - albedo)
          + albedo / 2 * np.sum(weights * nodes * H / (mu0 + nodes)))
half_space = np.sum(escape(albedo) * np.diff(edges))
# tolerance covers the finite cell width of the depth grid
assert abs(half_space / (mu0 * H0 / np.sqrt(1 - albedo)) - 1) < 2e-3
assert abs(areal_elastic(0.0) / A_ref - 1) < 2e-3


def percent(A):
    return 100 * (A / A_ref - 1)


nl = n_ref * lam_ref
carbon = -100 * 1.0 / (3.0 * mu0) * 0.75 * 4.0 / energy_ev
plane = 2 / lattice_si**2

print(f"Kinetic energy (rough): {energy_ev:.0f} eV")
print(f"Emission angle: {angle_deg:.0f} deg; cosine {mu0:.4f}")
print(f"Measured ratio R (chosen): {R_meas:.2f}")
print(f"Mean free path, oxide (rough): {lam_ref:.1f} nm")
print(f"Mean free path, silicon (rough): {lam_s:.1f} nm")
print(f"Peak yield ratio y (rough): {y_ref:.1f}")
print(f"Si density in silicon: {n_s:.2f} nm^-3")
print(f"Si density in oxide at {rho_ref} g/cm3: {n_ref:.2f} nm^-3")
print(f"Loss per film atom kappa: {1/nl:.5f} nm^2")
print(f"Thick-film prefactor of R: {y_ref*nl/(n_s*lam_s):.4f}")
print(f"Reduced thickness t: {t_ref:.4f}")
print(f"Areal density A: {A_ref:.2f} nm^-2 = {A_ref/10:.3f}e15 cm^-2")
print(f"Thickness: {d_ref:.3f} nm = {10*d_ref:.2f} angstrom")
print(f"Plasma energy: {np.sqrt(wp2)*HARTREE:.2f} eV")
print(f"Fitted bound-electron energy: {w0*HARTREE:.2f} eV")
print(f"Loss-pole energy: {w1*HARTREE:.2f} eV")
print(f"Mean free path, full limits: {mfp_integral(n_ref, w0):.3f} nm")
print(f"Exponent p: formula {p:.4f}, integral {p_num:.4f}")
print(f"dlnA/dln n: {s_ref:.4f}; dlnd/dln n: {s_ref-1:.4f}")
print("Same R read with different assumed densities:")
for rho in (2.0, 2.2, 2.4):
    n = number_density(rho)
    lam = mfp(n, w0)
    A = areal(n * lam)
    R60 = ratio_closed(A, n * lam, 0.5)
    print(f" {rho:.1f} g/cm3: n {n:.2f} nm^-3, lambda {lam:.3f} nm")
    print(f"   A {A:.2f} nm^-2, d {A/n:.3f} nm, R(60 deg) {R60:.4f}")
    print(f"   d if kappa is held fixed: {A_ref/n:.3f} nm")
print("Change of R on stretching film by 1.25 at fixed A:")
print(f" pole-model lambda: {100*change_pole:.2f} %")
print(f" fixed lambda: {100*change_fixed_lam:.2f} %")
print(f" fixed lambda, A/20: {100*change_thin:.2f} %")
print("Change of inferred A from neglected effects or inputs:")
print(f" transport albedo {albedo:.2f} (rough): "
      f"{percent(areal_elastic(albedo)):.2f} %")
print(f" yield ratio 1 instead of {y_ref}: {percent(areal(nl, y=1)):.1f} %")
print(f" oxide mean free path +10 %: {percent(areal(1.1*nl)):.2f} %")
print(f" silicon mean free path +10 %: "
      f"{percent(areal(nl, ls=1.1*lam_s)):.2f} %")
print(f" ratio error +10 %: {percent(areal(nl, R=1.1*R_meas)):.2f} %")
print(f" one Si(100) plane: {plane:.2f} nm^-2, {100*plane/A_ref:.1f} % of A")
print(f"Change of R from 1 nm carbon (rough): {carbon:.3f} %")
print("all good")
```

It prints:

```
Kinetic energy (rough): 1380 eV
Emission angle: 34 deg; cosine 0.8290
Measured ratio R (chosen): 0.80
Mean free path, oxide (rough): 3.5 nm
Mean free path, silicon (rough): 3.0 nm
Peak yield ratio y (rough): 1.7
Si density in silicon: 49.94 nm^-3
Si density in oxide at 2.2 g/cm3: 22.05 nm^-3
Loss per film atom kappa: 0.01296 nm^2
Thick-film prefactor of R: 0.8758
Reduced thickness t: 0.6489
Areal density A: 41.52 nm^-2 = 4.152e15 cm^-2
Thickness: 1.883 nm = 18.83 angstrom
Plasma energy: 22.06 eV
Fitted bound-electron energy: 20.82 eV
Loss-pole energy: 30.33 eV
Mean free path, full limits: 3.526 nm
Exponent p: formula 0.6848, integral 0.6824
dlnA/dln n: 0.0833; dlnd/dln n: -0.9167
Same R read with different assumed densities:
 2.0 g/cm3: n 20.05 nm^-3, lambda 3.739 nm
   A 41.20 nm^-2, d 2.055 nm, R(60 deg) 1.7028
   d if kappa is held fixed: 2.071 nm
 2.2 g/cm3: n 22.05 nm^-3, lambda 3.500 nm
   A 41.52 nm^-2, d 1.883 nm, R(60 deg) 1.6927
   d if kappa is held fixed: 1.883 nm
 2.4 g/cm3: n 24.06 nm^-3, lambda 3.299 nm
   A 41.83 nm^-2, d 1.739 nm, R(60 deg) 1.6833
   d if kappa is held fixed: 1.726 nm
Change of R on stretching film by 1.25 at fixed A:
 pole-model lambda: 2.51 %
 fixed lambda: 9.52 %
 fixed lambda, A/20: 0.41 %
Change of inferred A from neglected effects or inputs:
 transport albedo 0.10 (rough): -6.52 %
 yield ratio 1 instead of 1.7: 44.4 %
 oxide mean free path +10 %: 2.48 %
 silicon mean free path +10 %: 7.19 %
 ratio error +10 %: 7.19 %
 one Si(100) plane: 6.78 nm^-2, 16.3 % of A
Change of R from 1 nm carbon (rough): -0.087 %
all good
```
